# Direct spin pumping by linear and circular microwaves in uniaxial antiferromagnets: verification in Python

```python
"""
Result under test: direct spin current pumped by a uniaxial two-sublattice
antiferromagnet (moments m1 = +z, m2 = -z at rest) into a metal,
  j_z = (hbar g/4 pi) <n x dn/dt + m x dm/dt>_z,  n=(m1-m2)/2, m=(m1+m2)/2.
For a drive bx + i by = hR exp(i w t) + hL exp(-i w t) in zero static field
and with Bd = 0 it is, to second order in the drive amplitude, proportional
to |hR|^2 - |hL|^2: zero for linear polarization, and
with the sign of the rotation for circular polarization.
Symbols: BE exchange field, BA easy-axis field, alpha Gilbert damping,
B0 static field along z, Bd demagnetizing field of one sublattice (normal x).
Internally gamma = 1, so angular frequencies are expressed in tesla.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded


def moment_rate(m, b, p):
    """Explicit Landau-Lifshitz-Gilbert rate of both unit moments."""
    field = -p["BE"] * m[::-1]
    field[:, 2] += p["BA"] * m[:, 2] + p["B0"]
    field[:, 0] -= p["Bd"] * (m[0, 0] + m[1, 0])
    field[:, :2] += b
    torque = np.cross(m, field)
    return -(torque + p["alpha"] * np.cross(m, torque)) / (1 + p["alpha"]**2)


def params(BE, BA, alpha, B0=0.0, Bd=0.0):
    return dict(BE=BE, BA=BA, alpha=alpha, B0=B0, Bd=Bd)


def linearize(p, step=1e-5):
    """Jacobian and drive matrix by finite differences of the full rate."""
    def rate(y, b):
        z1 = np.sqrt(1 - y[0]**2 - y[1]**2)
        z2 = -np.sqrt(1 - y[2]**2 - y[3]**2)
        m = np.array([[y[0], y[1], z1], [y[2], y[3], z2]])
        return moment_rate(m, b, p)[:, :2].ravel()
    y0, b0 = np.zeros(4), np.zeros(2)
    jac = np.array([(rate(step * e, b0) - rate(-step * e, b0)) / (2 * step)
                    for e in np.eye(4)]).T
    drive = np.array([(rate(y0, step * e) - rate(y0, -step * e)) / (2 * step)
                      for e in np.eye(2)]).T
    return jac, drive


def response(system, w, b):
    """Complex amplitudes (m1x, m1y, m2x, m2y) for Re[b exp(i w t)]."""
    jac, drive = system
    return np.linalg.solve(1j * w * np.eye(4) - jac, drive @ b)


def pumped(system, w, b, weights=(0.5, 0.5)):
    """Mean z current in units hbar g/4 pi, from the numerical response."""
    y = response(system, w, b)
    return -w * (weights[0] * np.imag(np.conj(y[0]) * y[1])
                 + weights[1] * np.imag(np.conj(y[2]) * y[3]))


def drive_vector(hR, hL):
    return np.array([hR + np.conj(hL), -1j * hR + 1j * np.conj(hL)])


def derived_nm(p, nu, h):
    """Derived rotating amplitudes of n and m for a drive h exp(i nu t)."""
    K = p["BE"] + p["BA"] + 1j * p["alpha"] * nu
    shifted = nu - p["B0"]
    D = K**2 - shifted**2 - p["BE"]**2
    return h * shifted / D, h * (p["BA"] + 1j * p["alpha"] * nu) / D


def derived_current(p, w, hR, hL):
    total = 0.0
    for nu, h in ((w, hR), (-w, hL)):
        n, m = derived_nm(p, nu, h)
        total += nu * (abs(n)**2 + abs(m)**2)
    return total


def close(a, b, rel):
    return abs(a - b) <= rel * max(abs(a), abs(b))


# ---- example inputs: rough values in the regime of Cr2O3 on platinum ----
BE, BA, alpha = 250.0, 0.07, 5e-4
spin, site_density, thickness = 1.5, 21e27, 50e-9
mixing = 3e18
h = 1e-4
hall_angle, diff_len, metal_d = 0.1, 1.5e-9, 5e-9
resistivity, strip = 3e-7, 1e-3
temperature = 10.0
muB = const.physical_constants["Bohr magneton"][0]
gamma = 2 * muB / const.hbar
to_GHz = gamma / (2 * np.pi) / 1e9
magnetization = 2 * muB * spin * site_density
Bd = const.mu_0 * magnetization

ideal = params(BE, BA, alpha)
system = linearize(ideal)
w0 = np.sqrt(BA * (2 * BE + BA))
half_width = alpha * (BE + BA)
right, left = drive_vector(h, 0), drive_vector(0, h)
linear = drive_vector(h / np.sqrt(2), h / np.sqrt(2))

# ---- mode frequencies from the undamped numerical Jacobian ----
for static in (0.0, 1.0):
    jac = linearize(params(BE, BA, 0.0, B0=static))[0]
    found = np.sort(abs(np.linalg.eigvals(jac).imag))
    expected = np.array([w0 - static] * 2 + [w0 + static] * 2)
    assert np.allclose(found, expected, rtol=1e-4)

# ---- derived current against numerical linear response ----
rng = np.random.default_rng(4)
for static in (0.0, 0.3):
    p = params(BE, BA, alpha, B0=static)
    s = linearize(p)
    for w in (0.9 * w0, w0 - half_width, w0, 1.05 * w0):
        for hR, hL in ((h, 0), (0, h)):
            assert close(pumped(s, w, drive_vector(hR, hL)),
                         derived_current(p, w, hR, hL), 3e-4)
j_right, j_left = pumped(system, w0, right), pumped(system, w0, left)
j_linear = pumped(system, w0, linear)
assert j_right > 0 > j_left and close(j_right, -j_left, 1e-5)
assert abs(j_linear) < 1e-5 * j_right
for _ in range(5):
    hR, hL = h * (rng.normal(size=2) + 1j * rng.normal(size=2))
    stokes = (abs(hR)**2 - abs(hL)**2) / h**2
    size = (abs(hR)**2 + abs(hL)**2) / h**2
    value = pumped(system, w0, drive_vector(hR, hL))
    assert abs(value / j_right - stokes) < 1e-4 * size

# ---- both sublattices turn alike, with unequal cones ----
y = response(system, w0, right)
sub1 = -w0 * np.imag(np.conj(y[0]) * y[1])
sub2 = -w0 * np.imag(np.conj(y[2]) * y[3])
cone_ratio = abs(y[0]) / abs(y[2])
assert sub1 > 0 and sub2 > 0
assert close(cone_ratio, (w0 + BA) / (w0 - BA), 1e-4)

# ---- energy and angular momentum delivered by the drive ----
def delivered(b):
    y = response(system, w0, b)
    mx, my = y[0] + y[2], y[1] + y[3]
    power = -0.5 * np.real(1j * w0 * (np.conj(mx) * b[0] + np.conj(my) * b[1]))
    torque = 0.5 * np.real(np.conj(mx) * b[1] - np.conj(my) * b[0])
    return power, torque

power_c, torque_c = delivered(right)
power_l, torque_l = delivered(linear)
assert close(power_c, w0 * torque_c, 1e-4)
assert close(torque_c, 2 * alpha * j_right, 1e-3)
assert close(power_l, power_c, 1e-4)
assert abs(torque_l) < 1e-4 * torque_c

# ---- full nonlinear motion from an unsymmetrical start ----
test = params(5.0, 1.0, 0.05)
wt = np.sqrt(test["BA"] * (2 * test["BE"] + test["BA"]))


def steady_current(hR, hL):
    def b_of_t(t):
        z = hR * np.exp(1j * wt * t) + hL * np.exp(-1j * wt * t)
        return np.array([z.real, z.imag])
    start = np.array([[0.10, 0.04, 1.0], [0.03, -0.08, -1.0]])
    start /= np.linalg.norm(start, axis=1)[:, None]
    period = 2 * np.pi / wt
    t_end = 48 * period
    times = t_end + period * np.arange(64) / 64
    sol = solve_ivp(lambda t, v: moment_rate(v.reshape(2, 3), b_of_t(t),
                                            test).ravel(),
                    (0, t_end + period), start.ravel(), method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    out = []
    for t, v in zip(times, sol.y.T):
        m = v.reshape(2, 3)
        out.append(0.5 * np.cross(m, moment_rate(m, b_of_t(t), test)).sum(0))
    return np.array(out)


small, large = 0.005, 0.1
ccw = steady_current(small, 0)[:, 2].mean()
cw = steady_current(0, small)[:, 2].mean()
assert close(ccw, derived_current(test, wt, small, 0), 2e-3)
assert close(cw, derived_current(test, wt, 0, small), 2e-3)
strong = steady_current(large / np.sqrt(2), large / np.sqrt(2))
scale = derived_current(test, wt, large, 0)
strong_residue = np.max(abs(strong[:, 2])) / scale
assert strong_residue < 1e-5
assert np.max(abs(strong.mean(axis=0))) < 1e-4 * scale
weak = steady_current(small / np.sqrt(2), small / np.sqrt(2))
ac_expected = np.sqrt(2) * wt * abs(derived_nm(test, wt, small)[0])
assert close(np.max(np.linalg.norm(weak[:, :2], axis=1)), ac_expected, 1e-2)

# ---- contact that sees only one sublattice ----
leak1 = pumped(system, w0, linear, (1, 0)) / j_right
leak2 = pumped(system, w0, linear, (0, 1)) / j_right
leak_formula = 2 * w0 * BA / (w0**2 * (1 + alpha**2) + BA**2)
assert close(leak1, leak_formula, 1e-3) and close(leak2, -leak_formula, 1e-3)

# ---- static field along the easy axis ----
def largest_linear(static):
    s = linearize(params(BE, BA, alpha, B0=static))
    grid = np.linspace(w0 - static - 4 * half_width,
                       w0 + static + 4 * half_width, 1201)
    return max(abs(pumped(s, w, linear)) for w in grid) / j_right


stray_leak = largest_linear(0.01)
split_system = linearize(params(BE, BA, alpha, B0=1.0))
upper = pumped(split_system, w0 + 1.0, linear) / j_right
lower = pumped(split_system, w0 - 1.0, linear) / j_right
assert upper > 0.3 and lower < -0.3

# ---- demagnetization of a film with the easy axis in its plane ----
jac = linearize(params(BE, BA, 0.0, Bd=Bd))[0]
modes = np.sort(abs(np.linalg.eigvals(jac).imag))
w_up = np.sqrt(BA * (2 * BE + BA + 2 * Bd))
assert close(modes[0], w0, 1e-5) and close(modes[3], w_up, 1e-5)
splitting = w_up - w0
film = linearize(params(BE, BA, alpha, Bd=Bd))
middle = 0.5 * (w0 + w_up)
diagonal = pumped(film, middle, np.array([h, h])) / j_right
antidiagonal = pumped(film, middle, np.array([h, -h])) / j_right
film_circular = pumped(film, middle, right) / j_right
root_r = splitting / (2 * half_width)
assert close(diagonal, 2 * root_r / (1 + root_r**2)**2, 0.03)
assert close(antidiagonal, -diagonal, 1e-3)
assert close(film_circular, (1 - root_r**2) / (1 + root_r**2)**2, 0.01)
for axis in (np.array([h, 0]), np.array([0, h])):
    assert abs(pumped(film, middle, np.sqrt(2) * axis)) < 1e-5 * j_right

# ---- spin diffusion in the metal: finite differences against formula ----
points = 2001
dx = metal_d / (points - 1)
bands = np.zeros((3, points))
bands[0, 2:] = bands[2, :-2] = 1.0
bands[1, 1:-1] = -2 - (dx / diff_len)**2
bands[1, 0] = bands[1, -1] = 1.0
source = np.zeros(points)
source[0] = 1.0
profile = solve_banded((1, 1), bands, source)
numeric_average = (profile.sum() - 0.5 * (profile[0] + profile[-1])) * dx / metal_d
average = diff_len / metal_d * np.tanh(metal_d / (2 * diff_len))
assert close(numeric_average, average, 1e-4)

# ---- example in laboratory units ----
unit_rate = mixing / (4 * np.pi) * gamma          # hbar per m2 s per tesla
charge_unit = 2 * const.e * unit_rate * 1e-4      # A/cm2 per tesla
n_circ = abs(derived_nm(ideal, w0, h)[0])
ac_amp = np.sqrt(2) * w0 * n_circ
volt = hall_angle * resistivity * strip * average * charge_unit * 1e4
interface_damping = mixing / (8 * np.pi * spin * site_density * thickness)
quantum = const.hbar * gamma * w0
occupation = 1 / np.expm1(quantum / (const.k * temperature))
area_power = magnetization * thickness * gamma * power_c

print(f"exchange field B_E = {BE:.0f} T")
print(f"easy-axis field B_A = {BA:.2f} T")
print(f"total Gilbert damping alpha = {alpha:.1e} (dimensionless)")
print(f"spin per site S = {spin:.1f} (units of hbar)")
print(f"sites per sublattice = {site_density*1e-27:.0f} per nm3")
print(f"magnet thickness = {thickness*1e9:.0f} nm")
print(f"effective mixing conductance g = {mixing*1e-18:.1f} per nm2")
print(f"circular drive amplitude h = {h*1e3:.2f} mT")
print(f"equal-power linear amplitude = {np.sqrt(2)*h*1e3:.4f} mT")
print(f"spin Hall angle = {hall_angle:.2f} (dimensionless)")
print(f"metal spin diffusion length = {diff_len*1e9:.1f} nm")
print(f"metal thickness = {metal_d*1e9:.1f} nm")
print(f"metal resistivity = {resistivity*1e8:.0f} microohm cm")
print(f"strip length = {strip*1e3:.1f} mm")
print(f"temperature = {temperature:.0f} K")
print(f"gamma/2pi = {to_GHz:.3f} GHz/T")
print(f"resonance field omega0/gamma = {w0:.3f} T")
print(f"resonance frequency = {w0*to_GHz:.1f} GHz")
print(f"free-space wavelength = {const.c/(w0*to_GHz*1e9)*1e3:.2f} mm")
print(f"half linewidth = {half_width*to_GHz:.2f} GHz")
print(f"half linewidth as field = {half_width*1e3:.1f} mT")
print(f"cone ratio, sublattice 1 to 2, ccw mode = {cone_ratio:.4f}")
print(f"Neel precession amplitude, circular = {n_circ*1e3:.4f} mrad")
print(f"pumped rate, ccw = {j_right*unit_rate*1e-18:.3e} hbar/(nm2 s)")
print(f"spin current x 2e/hbar, ccw = {j_right*charge_unit:.4f} A/cm2")
print(f"spin current x 2e/hbar, cw = {j_left*charge_unit:.4f} A/cm2")
print(f"linear/circular direct current = {abs(j_linear/j_right):.1e} (numerical zero)")
print(f"alternating current amplitude, linear = {ac_amp*charge_unit:.1f} A/cm2")
print(f"strong linear drive residue, heavily damped test magnet at resonance = {strong_residue:.1e} (numerical zero)")
print(f"power absorbed by the magnet alone, circular = {area_power*0.1:.4f} mW/cm2")
print(f"absorbed power, linear/circular = {power_l/power_c:.5f}")
print(f"omega x torque / power, circular = {w0*torque_c/power_c:.5f}")
print(f"metal thickness average factor = {average:.4f}")
print(f"inverse spin Hall voltage, ccw = {j_right*volt*1e9:.2f} nV")
print(f"inverse spin Hall voltage, cw = {j_left*volt*1e9:.2f} nV")
print(f"one-sublattice contact, linear leak = {100*leak1:.2f} % of circular")
print(f"other sublattice, linear leak = {100*leak2:.2f} % of circular")
print(f"10 mT stray field, largest linear leak = {100*stray_leak:.2f} %")
print(f"1 T field, linear drive, upper mode = {100*upper:.1f} % of circular")
print(f"1 T field, linear drive, lower mode = {100*lower:.1f} % of circular")
print(f"sublattice demagnetizing field = {Bd:.3f} T")
print(f"demagnetization mode splitting = {splitting*to_GHz:.3f} GHz")
print(f"film, linear drive at +45 deg = {100*diagonal:.2f} % of ideal circular")
print(f"film, circular drive = {100*film_circular:.2f} % of ideal circular")
print(f"interface part of damping = {interface_damping:.2e} (dimensionless)")
print(f"interface share of total damping = {100*interface_damping/alpha:.1f} %")
print(f"magnon quantum = {quantum/const.e*1e3:.3f} meV")
print(f"thermal occupation per mode = {occupation:.3f}")
print("PASS")
```

Output:

```
exchange field B_E = 250 T
easy-axis field B_A = 0.07 T
total Gilbert damping alpha = 5.0e-04 (dimensionless)
spin per site S = 1.5 (units of hbar)
sites per sublattice = 21 per nm3
magnet thickness = 50 nm
effective mixing conductance g = 3.0 per nm2
circular drive amplitude h = 0.10 mT
equal-power linear amplitude = 0.1414 mT
spin Hall angle = 0.10 (dimensionless)
metal spin diffusion length = 1.5 nm
metal thickness = 5.0 nm
metal resistivity = 30 microohm cm
strip length = 1.0 mm
temperature = 10 K
gamma/2pi = 27.992 GHz/T
resonance field omega0/gamma = 5.916 T
resonance frequency = 165.6 GHz
free-space wavelength = 1.81 mm
half linewidth = 3.50 GHz
half linewidth as field = 125.0 mT
cone ratio, sublattice 1 to 2, ccw mode = 1.0239
Neel precession amplitude, circular = 0.3999 mrad
pumped rate, ccw = 3.973e+04 hbar/(nm2 s)
spin current x 2e/hbar, ccw = 1.2731 A/cm2
spin current x 2e/hbar, cw = -1.2731 A/cm2
linear/circular direct current = 2.6e-14 (numerical zero)
alternating current amplitude, linear = 4501.8 A/cm2
strong linear drive residue, heavily damped test magnet at resonance = 1.6e-12 (numerical zero)
power absorbed by the magnet alone, circular = 2.8765 mW/cm2
absorbed power, linear/circular = 1.00000
omega x torque / power, circular = 1.00000
metal thickness average factor = 0.2793
inverse spin Hall voltage, ccw = 106.69 nV
inverse spin Hall voltage, cw = -106.69 nV
one-sublattice contact, linear leak = 2.37 % of circular
other sublattice, linear leak = -2.37 % of circular
10 mT stray field, largest linear leak = 5.36 %
1 T field, linear drive, upper mode = 42.5 % of circular
1 T field, linear drive, lower mode = -60.1 % of circular
sublattice demagnetizing field = 0.734 T
demagnetization mode splitting = 0.243 GHz
film, linear drive at +45 deg = 6.90 % of ideal circular
film, circular drive = 99.42 % of ideal circular
interface part of damping = 7.58e-05 (dimensionless)
interface share of total damping = 15.2 %
magnon quantum = 0.685 meV
thermal occupation per mode = 0.824
PASS
```
